**Noise-driven coarsening of fixed-slope mounds**

The program examines the law $\ell^{d+2}-\ell_0^{d+2}=K\theta/\sigma^2$, where $\ell$ is the mound size in sites, $\ell_0$ its initial value, $\theta$ the dose in layers, $\sigma$ the steepest slope in layers per site and $d$ the substrate dimension. It asserts that the variance of height differences between patches under random rain agrees with $2\theta/\ell^d$ within 12%, and that the routine building the surface agrees with a brute-force calculation. Simulations of mounds that collect Poisson numbers of atoms and vanish when buried give exponents of 0.326 for $d=1$ and 0.241 for $d=2$; the program asserts agreement with 1/3 within 0.03 and with 1/4 within 0.025. With dose steps of 2% the coefficient $K$ comes out as 11.3 and 11.7, against 8 from the simple balance. These values are probably low, because burials within a step are missed; they are asserted only to lie within a factor of 5 of the estimate. Further assertions limit the change of $K$ to 30% between two slopes and, for $d=1$, to 25% when the dose step is halved. In a control run with slope growing as the square root of dose, the effective exponent is 0.013, asserted to be below 0.1. For 10 nm mounds with rough iron-like parameters, the output puts the balance of noise and mound height at about 40 000 layers.

## Verification by program

```python
"""Noise-driven coarsening of fixed-slope growth mounds.
Result under test: spacing**(d+2) grows linearly with dose, so that
    spacing ~ (K * dose / slope**2)**(1/(d+2)),  K of order 8,
i.e. exponent 1/3 on a one-dimensional and 1/4 on a two-dimensional substrate.
spacing : mound size in lattice sites, (sites per mound)**(1/d)
dose    : deposited amount in layers
slope   : steepest side slope in layers per site
The simulation knows only random arrivals and fixed-slope mounds; a mound
disappears when its apex is buried under a neighbour."""
import numpy as np
from scipy import constants

LABELS = 2**15          # room for the mound label inside an integer key
RESOLUTION = 2**16      # height units per layer
EMPTY = -2**60


def sweep(key, drop, axis):
    """Carry the mounds along +axis, losing 'drop' per site (periodic)."""
    n = key.shape[axis]
    pad = n // 2
    tail = [slice(None)] * key.ndim
    tail[axis] = slice(n - pad, n)
    body = [slice(None)] * key.ndim
    body[axis] = slice(pad, pad + n)
    form = [1] * key.ndim
    form[axis] = n + pad
    ramp = (np.arange(n + pad, dtype=np.int64) * drop).reshape(form)
    ext = np.concatenate([key[tuple(tail)], key], axis=axis)
    ext += ramp
    ext = np.maximum.accumulate(ext, axis=axis)
    ext -= ramp
    return ext[tuple(body)]


def territories(apex, height, shape, slope):
    """Label of the mound that forms the surface at each site."""
    dim = len(shape)
    drop = int(round(slope / np.sqrt(dim) * RESOLUTION)) * LABELS
    key = np.full(int(np.prod(shape)), EMPTY, dtype=np.int64)
    key[apex] = (np.round(height * RESOLUTION).astype(np.int64) * LABELS
                 + np.arange(len(apex)))
    key = key.reshape(shape)
    for axis in range(dim):
        key = sweep(key, drop, axis)
        key = np.flip(sweep(np.flip(key, axis), drop, axis), axis)
    return (key & (LABELS - 1)).ravel()


def coarsen(dim, size, slope_of_dose, start, stop, fraction, seed,
            max_dose=np.inf):
    """Rain atoms on the mounds; return histories of dose and spacing."""
    rng = np.random.default_rng(seed)
    shape = (size,) * dim
    sites = size**dim
    count = int(sites / start**dim)
    assert count < LABELS
    apex = rng.choice(sites, count, replace=False)
    height = np.zeros(count)
    dose, spacing = 0.0, float(start)
    first = 0.02 * (slope_of_dose(0.0) * start)**2
    doses, spacings = [], []
    while spacing < stop and dose < max_dose:
        owner = territories(apex, height, shape, slope_of_dose(dose))
        area = np.bincount(owner, minlength=len(apex))
        alive = area > 0
        apex, height, area = apex[alive], height[alive], area[alive]
        spacing = (sites / len(apex))**(1 / dim)
        if dose > 0:
            doses.append(dose)
            spacings.append(spacing)
        step = max(first, fraction * dose)
        height = height + rng.poisson(area * step) / area - step
        dose += step
    return np.array(doses), np.array(spacings)


def analyse(history, marks, slope, dim):
    """Growth power z from dose intervals, and the coefficient K."""
    doses, spacings = history
    at = np.exp(np.interp(np.log(marks), np.log(spacings), np.log(doses)))
    power = np.polyfit(np.log(marks[:-1]), np.log(np.diff(at)), 1)[0]
    z = dim + 2
    coefficient = slope**2 * (marks[-1]**z - marks[0]**z) / (at[-1] - at[0])
    return power, coefficient, at


# --- envelope routine against brute force on a small periodic board
rng = np.random.default_rng(5)
n = 24
spots = rng.choice(n * n, 15, replace=False)
tops = rng.normal(0, 1.5, 15)
owner = territories(spots, tops, (n, n), 0.9)
gx, gy = np.divmod(np.arange(n * n), n)
dx = np.abs(gx[:, None] - gx[spots])
dy = np.abs(gy[:, None] - gy[spots])
dist = np.minimum(dx, n - dx) + np.minimum(dy, n - dy)
surface = tops - 0.9 / np.sqrt(2) * dist
gap = surface.max(axis=1) - surface[np.arange(n * n), owner]
assert gap.max() < 2e-3      # heights and slopes are rounded to 1/65536 layer

# --- shot noise: atoms thrown one by one on a board cut into equal patches
rain = 5.0
print("SHOT NOISE, dose %.1f layers" % rain)
for dim, size, edge in ((1, 65536, 16), (2, 512, 8)):
    atoms = int(rain * size**dim)
    patches = size // edge
    index = np.zeros(atoms, dtype=np.int64)
    for _ in range(dim):
        index = index * patches + rng.integers(0, size, atoms) // edge
    mean_height = np.bincount(index, minlength=patches**dim) / edge**dim
    counted = np.var(mean_height - np.roll(mean_height, 1))
    formula = 2 * rain / edge**dim
    assert abs(counted / formula - 1) < 0.12   # about 4 sampling errors
    print("d=%d patch edge %d sites: variance counted %.4f, formula %.4f layer^2"
          % (dim, edge, counted, formula))

# --- coarsening simulations at two slopes in each dimension
setups = {1: (65536, 8, np.geomspace(16, 96, 5)),
          2: (384, 4, np.geomspace(8, 24, 4))}
slopes = (1.0, 0.5)
K = {}
print("COARSENING SIMULATIONS")
for dim, (size, start, marks) in setups.items():
    powers, coefficients = [], []
    for number, slope in enumerate(slopes):
        history = coarsen(dim, size, lambda dose, s=slope: s, start,
                          marks[-1] * 1.01, 0.02, 10 * dim + number)
        power, coefficient, at = analyse(history, marks, slope, dim)
        powers.append(power)
        coefficients.append(coefficient)
        print("d=%d slope %.1f: spacing %.0f to %.0f sites, dose %.4g to %.4g layers"
              % (dim, slope, marks[0], marks[-1], at[0], at[-1]))
        print("   growth power z = %.2f, coefficient K = %.2f"
              % (power, coefficient))
    exponent = 1 / np.mean(powers)
    K[dim] = np.mean(coefficients)
    print("d=%d: exponent simulated %.3f, estimate %.3f; mean K %.2f, estimate 8"
          % (dim, exponent, 1 / (dim + 2), K[dim]))
    # tolerances: several statistical errors of the few hundred last mounds
    assert abs(exponent - 1 / (dim + 2)) < (0.03 if dim == 1 else 0.025)
    assert abs(coefficients[0] / coefficients[1] - 1) < 0.3
    assert 8 / 5 < K[dim] < 8 * 5              # an order-one estimate
    if dim == 1:
        fine = coarsen(1, size, lambda dose: 1.0, start, marks[-1] * 1.01,
                       0.01, 10)
        K_fine = analyse(fine, marks, 1.0, 1)[1]
        print("d=1 slope 1.0, halved dose step: K = %.2f (shift %.1f %%)"
              % (K_fine, 100 * (K_fine / coefficients[0] - 1)))
        assert abs(K_fine / coefficients[0] - 1) < 0.25

# --- control: slope growing as the square root of dose instead of fixed
doses, spacings = coarsen(1, 16384, lambda dose: 0.25 * np.sqrt(1 + dose),
                          8, 1e9, 0.02, 77, max_dose=1.1e4)
early, late = np.interp([1e2, 1e4], doses, spacings)
control = np.log(late / early) / np.log(1e2)
print("Control, slope ~ sqrt(dose), d=1: spacing %.2f sites at 100 layers,"
      % early)
print("   %.2f sites at 10000 layers, effective exponent %.3f"
      % (late, control))
assert control < 0.1

# --- worked example: rough values typical of iron on Fe(001), room temperature
site_nm, layer_nm, angle_deg = 0.287, 0.143, 13.0
width_nm, film, rate_per_min, temperature = 10.0, 500.0, 1.0, 300.0
slope = np.tan(np.radians(angle_deg)) * site_nm / layer_nm
ell = width_nm / site_nm
mound_height = slope * ell / 2
noise = np.sqrt(2 * film / ell**2)
balance = slope**2 * ell**4 / 8
assert abs(np.sqrt(2 * balance / ell**2) / mound_height - 1) < 1e-12
doubling = slope**2 * ((2 * ell)**4 - ell**4) / K[2]
grown = (ell**4 + K[2] * film / slope**2)**0.25 * site_nm
days = 1 / (rate_per_min * 60 * 24)
print("EXAMPLE (rough inputs)")
print("site %.3f nm, layer %.3f nm, side angle %.0f deg, mound width %.0f nm"
      % (site_nm, layer_nm, angle_deg, width_nm))
print("film %.0f layers = %.1f nm, rate %.0f layer/min, temperature %.0f K"
      % (film, film * layer_nm, rate_per_min, temperature))
print("slope %.3f layers/site, width %.1f sites" % (slope, ell))
print("mound height %.2f layers = %.2f nm"
      % (mound_height, mound_height * layer_nm))
print("noise height difference after the film %.2f layers, ratio to height %.3f"
      % (noise, noise / mound_height))
print("dose at balance %.3g layers = %.3g um, time %.3g days"
      % (balance, balance * layer_nm / 1e3, balance * days))
print("dose to double the width, simulated K: %.3g layers, time %.3g days"
      % (doubling, doubling * days))
print("width after the film by noise alone %.2f nm" % grown)
print("same width on a single atomic row: dose at balance %.3g layers"
      % (slope**2 * ell**3 / 8))

# --- size of what the model leaves out
diffusion_length = 20.0                        # sites, assumed for a flat surface; only about 3 on the mound sides
smoothing = (ell / diffusion_length)**4        # layers, fourth-order smoothing
terrace = 1 / slope
rim = 1 - (1 - 2 * terrace / ell)**2
kT = constants.k * temperature / constants.e
desorption = 1e13 * np.exp(-4.0 / kT)          # 1/s, rough 4 eV barrier
print("NEGLECTED EFFECTS")
print("smoothing dose (width/diffusion length)^4, flat-surface length %.0f sites: %.3g layers"
      % (diffusion_length, smoothing))
print("balance dose / smoothing dose = %.3g" % (balance / smoothing))
print("diffusion length at which the two doses are equal: %.2f sites"
      % ((8 / slope**2)**0.25))
print("terrace width %.2f sites; atoms landing that near a valley: %.0f %%"
      % (terrace, 100 * rim))
print("desorption rate (barrier 4 eV, prefactor 1e13/s): %.1e per s"
      % desorption)
assert desorption * 60 / rate_per_min < 1e-6
print("ALL CHECKS PASSED")
```

It prints:

```
SHOT NOISE, dose 5.0 layers
d=1 patch edge 16 sites: variance counted 0.6562, formula 0.6250 layer^2
d=2 patch edge 8 sites: variance counted 0.1568, formula 0.1562 layer^2
COARSENING SIMULATIONS
d=1 slope 1.0: spacing 16 to 96 sites, dose 178.3 to 8.285e+04 layers
   growth power z = 3.14, coefficient K = 10.65
d=1 slope 0.5: spacing 16 to 96 sites, dose 43.93 to 1.854e+04 layers
   growth power z = 3.00, coefficient K = 11.90
d=1: exponent simulated 0.326, estimate 0.333; mean K 11.28, estimate 8
d=1 slope 1.0, halved dose step: K = 11.84 (shift 11.2 %)
d=2 slope 1.0: spacing 8 to 24 sites, dose 248.3 to 2.898e+04 layers
   growth power z = 4.22, coefficient K = 11.40
d=2 slope 0.5: spacing 8 to 24 sites, dose 62.83 to 6851 layers
   growth power z = 4.09, coefficient K = 12.07
d=2: exponent simulated 0.241, estimate 0.250; mean K 11.74, estimate 8
Control, slope ~ sqrt(dose), d=1: spacing 11.87 sites at 100 layers,
   12.58 sites at 10000 layers, effective exponent 0.013
EXAMPLE (rough inputs)
site 0.287 nm, layer 0.143 nm, side angle 13 deg, mound width 10 nm
film 500 layers = 71.5 nm, rate 1 layer/min, temperature 300 K
slope 0.463 layers/site, width 34.8 sites
mound height 8.07 layers = 1.15 nm
noise height difference after the film 0.91 layers, ratio to height 0.112
dose at balance 3.96e+04 layers = 5.66 um, time 27.5 days
dose to double the width, simulated K: 4.04e+05 layers, time 281 days
width after the film by noise alone 10.05 nm
same width on a single atomic row: dose at balance 1.14e+03 layers
NEGLECTED EFFECTS
smoothing dose (width/diffusion length)^4, flat-surface length 20 sites: 9.21 layers
balance dose / smoothing dose = 4.29e+03
diffusion length at which the two doses are equal: 2.47 sites
terrace width 2.16 sites; atoms landing that near a valley: 23 %
desorption rate (barrier 4 eV, prefactor 1e13/s): 6.4e-55 per s
ALL CHECKS PASSED
```
